# Inverse-cube tail of a charge screened by a two-dimensional electron gas

**Result.** A point charge $Q$ lies in the plane of a two-dimensional electron gas, which is embedded in a uniform dielectric of permittivity $\varepsilon=\varepsilon_0\varepsilon_r$. In linear Thomas-Fermi theory its screened potential in the plane is, at large distance $r$,

$$\varphi(r)\simeq\frac{Q}{4\pi\varepsilon}\,\frac{1}{q_s^2r^3},\qquad q_s=\frac{e^2}{2\varepsilon}\frac{\partial n}{\partial\mu}.$$

If the charge sits at distance $d$ from the plane, the right side is multiplied by $1+q_sd$. Here $n$ is the sheet density and $\mu$ the chemical potential measured from the band bottom. Formulas are in SI units; $e>0$.

## 1. Simplest case: charge in the plane, zero temperature

Take a parabolic band with two spin states. The density of states per area is constant, $D=m/(\pi\hbar^2)$, so $n=D\mu$. Thomas-Fermi theory applies this relation locally. In equilibrium the electrochemical potential is uniform, and an electron has potential energy $-e\varphi$, so the local kinetic part is $\mu+e\varphi(r)$. The induced sheet charge is therefore

$$\sigma(r)=-e\,[D(\mu+e\varphi)-D\mu]=-e^2D\,\varphi(r)=-2\varepsilon q_s\varphi(r).$$

This is linear without any expansion, provided $\mu+e\varphi>0$. An attractive charge satisfies that condition everywhere; a repulsive one in the plane depletes the gas close to itself.

Now use the transform $\varphi_q=\int d^2r\,e^{-i\mathbf q\cdot\mathbf r}\varphi(r)$. A unit point charge at height zero gives the potential $G/\varepsilon$ with $-\nabla^2G=\delta^3$, that is, $G=1/(4\pi\sqrt{r^2+z^2})$. Transformed in the plane, the equation reads $G_q''-q^2G_q=-\delta(z)$. The solution decaying on both sides, with slope jump $-1$, is

$$G_q(z)=\frac{e^{-q|z|}}{2q}.\tag{1}$$

The total charge in the plane has transform $Q+\sigma_q$. Hence, at $z=0$,

$$\varphi_q=\frac{Q-2\varepsilon q_s\varphi_q}{2\varepsilon q}
\quad\Rightarrow\quad
\varphi_q=\frac{Q}{2\varepsilon(q+q_s)}.\tag{2}$$

To return to real space, differentiate (1) with respect to $-z$ at $z=t>0$ and double it. This gives the transform pair

$$\frac{t}{2\pi(r^2+t^2)^{3/2}}\;\longleftrightarrow\;e^{-qt}.\tag{3}$$

Since $1/(q+q_s)=\int_0^\infty e^{-q_st}e^{-qt}dt$, the candidate is

$$\varphi(r)=\frac{Q}{4\pi\varepsilon}\int_0^\infty e^{-q_st}\frac{t}{(r^2+t^2)^{3/2}}\,dt.\tag{4}$$

It is justified by transforming (4) forward. For $Q>0$ the integrand is positive. Each function in (3) integrates to 1 over the plane, so the double integral over $\mathbf r$ and $t$ is finite. The order of integration may then be exchanged, and (2) follows.

**Near limit.** Put $t=ru$:

$$\varphi=\frac{Q}{4\pi\varepsilon r}\int_0^\infty e^{-q_sru}\frac{u\,du}{(1+u^2)^{3/2}}.$$

As $q_sr\to0$ the integral tends to $[-(1+u^2)^{-1/2}]_0^\infty=1$. The bare Coulomb potential is recovered.

**Far limit.** The exponential in (4) confines $t$ to a few screening lengths $1/q_s$. For $r$ much larger than these, the denominator becomes $r^3$, and $\int_0^\infty te^{-q_st}dt=1/q_s^2$ gives the stated law. The exponential acts on the auxiliary length $t$, not on $r$.

## 2. Charge at a distance from the plane

For a charge at height $d$, equation (1) supplies a factor $e^{-qd}$ in its potential at the sheet. Equation (2) becomes

$$\varphi_q=\frac{Qe^{-qd}}{2\varepsilon(q+q_s)}.\tag{5}$$

The extra factor replaces $e^{-qt}$ by $e^{-q(t+d)}$, so with $s=t+d$

$$\varphi(r)=\frac{Q}{4\pi\varepsilon}\int_0^\infty e^{-q_st}\frac{s}{(r^2+s^2)^{3/2}}\,dt.\tag{6}$$

The far law can now be proved with an error bound. The function $(1+u)^{-3/2}$ is convex and decreasing for $u\ge0$. It therefore lies above its tangent at zero and below 1:

$$1-\tfrac32u\le(1+u)^{-3/2}\le1.$$

Set $u=s^2/r^2$ and insert this in (6). For $Q>0$,

$$0\le\frac{Q}{4\pi\varepsilon}\frac{1+q_sd}{q_s^2r^3}-\varphi(r)\le\frac{Q}{4\pi\varepsilon}\frac{3M}{2r^5},\tag{7}$$

where the leading coefficient came from $\int_0^\infty e^{-q_st}(t+d)dt=1/q_s^2+d/q_s$, and

$$M=\int_0^\infty e^{-q_st}(t+d)^3dt=\frac{d^3}{q_s}+\frac{3d^2}{q_s^2}+\frac{6d}{q_s^3}+\frac{6}{q_s^4}.$$

The error vanishes faster than the leading term, which proves the inverse-cube law. At $d=0$ the bound, relative to that term, is $9/(q_sr)^2$.

**Metallic limit.** The tail of the induced charge is

$$\sigma=-2\varepsilon q_s\varphi\simeq-\frac{Q(d+1/q_s)}{2\pi r^3}.$$

For $q_s\to\infty$ this becomes $-Qd/(2\pi r^3)$, the far charge density on a grounded metal plane. A finite density of states adds $1/q_s$ to the distance.

**Total charge.** Setting $q=0$ in (5) gives $\sigma_{q=0}=-2\varepsilon q_s\,Q/(2\varepsilon q_s)=-Q$. Screening is complete, but slowly gathered. Because $\int_R^\infty rs(r^2+s^2)^{-3/2}dr=s/\sqrt{R^2+s^2}$, the fraction of screening charge beyond radius $R$ is

$$q_s\int_0^\infty e^{-q_st}\frac{s}{\sqrt{R^2+s^2}}\,dt\simeq\frac{d+1/q_s}{R}.\tag{8}$$

## 3. Why the decay is not exponential

Expand (5) at small $q$:

$$\varphi_q=\frac{Q}{2\varepsilon}\left[\frac1{q_s}-\frac{1+q_sd}{q_s^2}\,q+O(q^2)\right].$$

Here $q=|\mathbf q|$ is not a smooth function of the vector $\mathbf q$ at the origin. Differentiating (3) with respect to $t$ at $t=0$, for $r>0$, shows that $-|\mathbf q|$ corresponds to $1/(2\pi r^3)$. The linear term thus reproduces the tail in (7). Constants and even powers of $q$ are polynomials in the vector components and give no tail.

The linear term comes from field lines that leave the sheet and spread through the surrounding space. In a three-dimensional gas the potential is proportional to $1/(q^2+k_s^2)$, with $k_s$ the bulk screening wave number. It has no odd powers and yields $e^{-k_sr}/r$.

This explanation can be tested by closing the outside space. Put grounded metal planes at $z=\pm h$. Away from the charge, try $\varphi=R(r)\sin[\kappa(h-|z|)]$, which vanishes on both metals. Laplace's equation requires $R''+R'/r=\kappa^2R$, whose decaying solution is $K_0(\kappa r)$. At the sheet the slope jumps by $-2\kappa\cos\kappa h$, and this must equal $-\sigma/\varepsilon=2q_s\varphi$, or $2q_s\sin\kappa h$. Hence

$$\kappa\cot\kappa h=-q_s.$$

The smallest root has $\pi/2<\kappa h<\pi$. Modes odd in $z$ vanish at the sheet. The in-plane potential therefore falls as $K_0(\kappa r)\sim e^{-\kappa r}/\sqrt r$: the same electron gas now screens exponentially.

For $h=40$ nm and the gas of section 6, $1/\kappa=15.6$ nm. Direct integration over $q$ for a charge 10 nm from the sheet gave the ratio of potentials at 240 and 200 nm. It agreed with the ratio of the two $K_0$ values to one part in $10^4$.

## 4. Finite temperature

At temperature $T$ the occupied states give

$$n=D\int_0^\infty\frac{dE}{1+e^{(E-\mu)/kT}}=DkT\ln(1+e^{\mu/kT}).$$

Differentiating, and eliminating $\mu$ through $1+e^{\mu/kT}=e^{n/(DkT)}$,

$$\frac{\partial n}{\partial\mu}=\frac{D}{1+e^{-\mu/kT}}=D\left[1-e^{-n/(DkT)}\right].\tag{9}$$

This goes to $D$ in the cold limit and to $n/kT$ in the dilute limit, as it should. The density is no longer exactly linear in $\varphi$, but a small $|e\varphi|/kT$ is sufficient for linear response. Sections 2 and 3 then hold unchanged with the new $q_s$.

If the density is not quite linear in $\varphi$, the remainder $\sigma_{\rm nl}$ starts as $\varphi^2$ and falls as $r^{-6}$. It acts as an additional, localized charge $Q_{\rm nl}=\int\sigma_{\rm nl}d^2r$ in the plane. Within local theory the power stays, and $Q(1+q_sd)$ is replaced by $Q(1+q_sd)+Q_{\rm nl}$.

## 5. Beyond a local density

Thomas-Fermi theory uses the long-wave response at every $q$. For independent electrons responding to the total potential, the static response is

$$\Pi(q)=4\,\mathrm P\!\int\!\frac{d^2k}{(2\pi)^2}\frac{f_k}{E_{\mathbf k+\mathbf q}-E_{\mathbf k}},$$

where $f$ is the Fermi function, P denotes the principal value, and the factor 4 contains spin and the two equal terms of the usual difference of occupations. The energy denominator is $(\hbar^2/2m)(q^2+2kq\cos\alpha)$. The angular integral of $1/(q^2+2kq\cos\alpha)$ is $2\pi/(q\sqrt{q^2-4k^2})$ for $2k<q$ and zero for $2k>q$. With $k=\tfrac12q\sin\theta$,

$$\frac{\Pi(q)}{D}=\int_0^{\pi/2}f\!\left(\tfrac12q\sin\theta\right)\sin\theta\,d\theta.\tag{10}$$

At $q\to0$ this is $f(0)$, in agreement with (9). For $T>0$, $f$ depends smoothly on $k^2$, so the expansion of (10) contains even powers of $q$. The term linear in $q$ in the potential is untouched, and so is the inverse-cube coefficient.

At $T=0$ the result is different. Equation (10) equals 1 up to $p=2k_F$ and $1-\sqrt{1-(p/q)^2}$ above it. Just above $p$, with $q=p+x$, the potential transform acquires the singular part

$$\delta\varphi_q=\frac{Qe^{-pd}}{2\varepsilon}\frac{q_s}{(p+q_s)^2}\sqrt{\frac{2x}{p}}.$$

The inverse transform is $(1/2\pi)\int qJ_0(qr)\varphi_qdq$. At large $r$, use $J_0(qr)\simeq\sqrt{2/(\pi qr)}\cos(qr-\pi/4)$ and $\int_0^\infty\sqrt x\,e^{ixr}dx=\tfrac12\sqrt\pi\,e^{3\pi i/4}r^{-3/2}$. The numerical factors multiply to 1 and the phases add to $\pi/2$, leaving

$$\delta\varphi(r)\simeq-\frac{Q}{4\pi\varepsilon}\frac{q_se^{-2k_Fd}}{(2k_F+q_s)^2}\frac{\sin2k_Fr}{r^2}.\tag{11}$$

These Friedel oscillations decay more slowly than the Thomas-Fermi tail and eventually exceed it at $T=0$. The inverse-cube law at zero temperature is thus a statement about Thomas-Fermi theory, not about the full response.

Temperature blurs $k_F$. An energy shift $\epsilon$ changes the phase $2k_Fr$ by $2mr\epsilon/(\hbar^2k_F)$. Averaging over the thermal weight $-\partial f/\partial\epsilon$ multiplies the oscillation by $X/\sinh X$, with $X=r/L_T$ and

$$L_T=\frac{\hbar^2k_F}{2\pi mkT}=\frac{E_F}{\pi k_FkT}.$$

The estimate linearizes the band around $k_F$. It shows exponential damping, which leaves the inverse-cube tail.

## 6. A donor beside an InGaAs channel

Consider an ionized donor, $Q=+e$, 10 nm from the centre of an InGaAs quantum well at 300 K. Rough typical parameters are $m=0.04\,m_e$, $\varepsilon_r=14$ and $n=10^{12}\ \mathrm{cm^{-2}}$. The density of states is $1.671\times10^{13}\ \mathrm{eV^{-1}cm^{-2}}$, so $E_F=n/D=59.85$ meV. With $kT=25.85$ meV, the factor in (9) is $1-e^{-59.85/25.85}=0.901$. It lowers $q_s$ from 0.1080 to $0.0973\ \mathrm{nm^{-1}}$, a screening length of 10.3 nm.

The tail coefficient follows from

$$\frac{1+q_sd}{q_s^2}=\frac{1.973}{(0.09732\ \mathrm{nm^{-1}})^2}=208.3\ \mathrm{nm^2}$$

and $e^2/(4\pi\varepsilon)=102.85$ meV nm. Their product is $2.14\times10^4$ meV nm³. Values of $e\varphi$ in meV are:

| $r$ (nm) | bare | screened, (6) | inverse cube | local exponent |
|---|---|---|---|---|
| 10 | 7.27 | 2.24 | 21.4 | −0.95 |
| 50 | 2.02 | 0.123 | 0.171 | −2.50 |
| 100 | 1.02 | 0.0193 | 0.0214 | −2.81 |
| 500 | 0.206 | 0.000171 | 0.000171 | −2.99 |

The law is useless at 10 nm, where $r$ equals both $d$ and, nearly, $1/q_s$. At 100 nm it is too high by 10% of its own value, within the 12.5% bound from (7). For comparison, the bare potential times $e^{-q_sr}$ would be 2.75 meV at 10 nm, above the true value. At 100 nm it would be $6.1\times10^{-5}$ meV, about 320 times too small.

Equation (8) puts 19.5% of the screening charge beyond 100 nm; its leading estimate is $(10+10.3)/100=20.3\%$. Moving the donor into the plane, with the gas held fixed, lowers the linear-theory potential at 100 nm to 0.0100 meV. Close to an in-plane charge $e\varphi$ exceeds $kT$, so linear response is only approximate there; the nonlinear remainder lowers this tail by about 2%. The lever arm $d+1/q_s$ has roughly halved.

### What the model neglects

**Response at finite $q$.** At 300 K, using (10) changes the potential at 20, 50 and 100 nm by about 0.1% or less. With $k_F=0.2507\ \mathrm{nm^{-1}}$, the linearized damping length is $L_T=59.85/(\pi\times0.2507\times25.85)=2.9$ nm. This is only a rough value, because $kT$ is $0.43\,E_F$; the pole of the Fermi function at $E=\mu+i\pi kT$ gives 3.4 nm. At $T=0$, equating the envelope of (11) to the tail gives a crossover near 295 nm for a charge in the plane. For the donor, the factor $e^{-2k_Fd}$ in (11) and the factor $1+q_sd$ in the tail together move it to about $9\times10^4$ nm.

**Nonlinearity.** The largest $e\varphi$ in the plane is 4.2 meV, well below $kT$. To first order the remainder holds 0.0016 extra electrons and lowers the tail by 0.08%.

**Exchange.** An electron at the Fermi circle has exchange energy

$$\mu_x=-\int_{k<k_F}\frac{d^2k}{(2\pi)^2}\frac{e^2}{2\varepsilon|\mathbf k-\mathbf k_F|}=-\frac{e^2}{4\pi\varepsilon}\frac{2k_F}{\pi}.$$

Polar coordinates centred on the rim reduce the integral of $1/|\mathbf k-\mathbf k_F|$ to $\int_{-\pi/2}^{\pi/2}2k_F\cos\alpha\,d\alpha=4k_F$. Since $\mu_x\propto\sqrt n$, its share of $D\,\partial\mu/\partial n$ is $\mu_x/(2E_F)=-0.137$. Dividing $q_s$ by $1-0.137$ multiplies the tail by 0.80. This zero-temperature estimate omits correlation and treats the sheet as infinitely thin. Exchange samples wave numbers up to $2k_F$, where the well thickness weakens the interaction: with the 8 nm profile used below, the share is about $-0.08$ at $T=0$ and $-0.11$ at 300 K, and the factor is about 0.88 and 0.86.

**Nonparabolic band.** For $E(1+E/E_g)=\hbar^2k^2/2m$, the density of states is $D(1+2E/E_g)$. With a gap $E_g=0.74$ eV its rise at the Fermi level is, to first order in $E_F/E_g$, $2\times0.05985/0.74=16\%$, which multiplies the tail by about 0.80. This is a zero-temperature estimate; at 300 K and fixed density the rise in $\partial n/\partial\mu$ is about 13% and the factor about 0.83. These figures leave out the confinement energy, which matters in a narrow well. A finite-well estimate for a width of 8 nm, barriers of 0.5 eV, a barrier mass of $0.075\,m_e$ and a nonparabolic well puts it near 66 meV (other choices of mass give 65 to 80 meV); the rise at 300 K then becomes about 23% and the factor about 0.73.

**Well thickness.** Let the electrons have a fixed profile proportional to $\cos^2(\pi z/w)$ with $w=8$ nm, and average the potential over it. The donor lies outside the well, so averaging its factor $e^{-q(d-z)}$ over the symmetric profile changes $e^{-qd}$ at order $q^2$. The electron-electron factor is $1-q\bar z$ to first order, where $\bar z=1.65$ nm is the mean separation of two electrons across the well. The denominator in (5) becomes $q+q_s(1-q\bar z)$. Its linear term replaces $1+q_sd$ by $1+q_sd-q_s\bar z$, a factor 0.92.

**A nearby boundary.** Place a grounded gate at height $h$ on the donor side and leave the other side open. A charge in the sheet sees outward slopes $q\coth qh$ and $q$. By reciprocity, the donor's potential at the sheet equals the potential at the donor's position of an equal charge in the sheet:

$$\varphi_q=\frac{Q}{\varepsilon}\frac{\sinh q(h-d)/\sinh qh}{q+q\coth qh+2q_s}
\simeq\frac{Q}{\varepsilon}\frac{1-d/h}{2q_s+1/h+q}.$$

A term linear in $q$ survives. The inverse-cube tail remains, with coefficient $Q(1-d/h)/[2\pi\varepsilon(2q_s+1/h)^2]$. For $h=200$ nm this is 0.229 of the uniform-dielectric value.

If air replaces the gate, the field above the sheet varies as $\cosh qu+\varepsilon_r^{-1}\sinh qu$, where $u=h-z$. At small $q$ the upper slope is $q/\varepsilon_r$ and the donor factor is $1-qd/\varepsilon_r$. The linear term then gives the far-tail factor

$$\frac{(1+1/\varepsilon_r)/2+q_sd/\varepsilon_r}{1+q_sd}=0.307.$$

At 100 nm the computed potential changes little: the factors are 1.03 for air and 0.95 for the gate. At 1000 nm they are 0.43 and 0.23. The air factor first rises, through 1.13 at 200 nm to a maximum of about 1.20 near 310 nm, before it falls.

### Reading the result for a device

The boundary distance of 200 nm is only one chosen case. If a gate or surface lies closer to the channel, the uniform-dielectric coefficient fails at correspondingly shorter distances. With all boundaries remote, exchange, nonparabolicity and thickness together would multiply the tail by roughly 0.6 if treated as independent and without the confinement energy, or by roughly 0.5 with it; including the well thickness in the exchange term raises these to about 0.64 and 0.55. The donor and most field lines lie in the barrier, whose permittivity is lower than that of InGaAs; a value near 12.5 in place of 14 multiplies the tail by about 0.95. Real channels also contain many donors and disorder, so the tail computed here is the contribution of one charge, not the whole potential landscape. The numerical output gives the remaining distances and intermediate values.

## Computed results

```
Inputs: mass 0.04 m_e, eps_r 14.0, T 300.0 K
Density 1.0e+12 cm^-2; donor distance 10.0 nm
Well width 8.0 nm; gap 0.74 eV; boundary h 200.0 nm
Density of states D = 1.671e+13 eV^-1 cm^-2
Fermi energy n/D = 59.85 meV; kT = 25.85 meV
Chemical potential at T = 57.16 meV
Thermal factor (dn/dmu)/D = 0.9012
e^2/(4 pi eps) = 102.85 meV nm
qs at T=0 = 0.10798 nm^-1; qs at T = 0.09732 nm^-1
Screening length 1/qs at T = 10.275 nm; qs*d = 0.9732
Tail length squared (1+qs d)/qs^2 = 208.34 nm^2
Tail coefficient = 21428.8 meV nm^3
Energies e*phi in meV; exp = bare * exp(-qs r)
r(nm)   bare       screened   r^-3 law   exponent  exp
   10  7.273e+00  2.241e+00  2.143e+01  -0.954  2.75e+00
   20  4.600e+00  8.820e-01  2.679e+00  -1.731  6.57e-01
   50  2.017e+00  1.229e-01  1.714e-01  -2.501  1.55e-02
  100  1.023e+00  1.925e-02  2.143e-02  -2.811  6.08e-05
  200  5.136e-01  2.600e-03  2.679e-03  -2.943  1.81e-09
  500  2.057e-01  1.706e-04  1.714e-04  -2.990  1.52e-22
Error bound / r^-3 law at 100 nm = 0.1252
In-plane charge (d=0), r=100 nm: 1.002e-02 meV
Its r^-3 law at 100 nm: 1.086e-02 meV
Screening charge outside 100 nm = 0.1953 of total
Leading estimate (d+1/qs)/R = 0.2028
Two gates at 40 nm: decay length 1/kappa = 15.63 nm
Neglected effects:
Finite-q response / Thomas-Fermi at 20 nm = 0.9992
Finite-q response / Thomas-Fermi at 50 nm = 0.9989
Finite-q response / Thomas-Fermi at 100 nm = 0.9995
Fermi wave number kF = 0.2507 nm^-1
Friedel damping length at T = 2.94 nm
T=0 Friedel/tail crossover, donor = 9.22e+04 nm
T=0 Friedel/tail crossover, d=0 = 294.8 nm
Largest e*phi in plane = 4.21 meV
Nonlinear extra electrons = 1.63e-03
Their change of tail = -8.24e-04 (relative)
r_s = 0.305; exchange share of D*dmu/dn at T=0 = -0.1371
Tail factor from exchange estimate = 0.803
Nonparabolic rise of D, 2E_F/gap = 0.162
Tail factor from nonparabolicity = 0.800
Mean electron separation across well = 1.653 nm
Tail factor from well thickness = 0.918
Boundary at h: potential / uniform-dielectric potential
r = 100 nm: air 1.030, gate 0.952
r = 200 nm: air 1.134, gate 0.758
r = 1000 nm: air 0.433, gate 0.232
Far-tail factor: air 0.307, gate 0.229
```
